\section*{Problem: exchange energy of the relativistic electron gas}

A relativistic local-density approximation for exchange is built from the exchange energy of a uniform gas of Dirac electrons. Two things change with respect to the nonrelativistic gas. The electrons are described by four-component spinors, which alters the matrix elements of the Coulomb interaction, and the electrons also exchange transverse photons. The ratio of the relativistic to the nonrelativistic exchange energy at the same density is the MacDonald--Vosko factor $\Phi$. The problem is to find $\Phi$, to split it into a longitudinal (Coulomb) part $\Phi_L$ and a transverse (photon) part $\Phi_T$, and to apply the result to the bromine atom.

\subsection*{Setting and conventions}

The algebra uses atomic units, $\hbar=m=e=1$, with Gaussian electromagnetism, so that $c$ is the inverse fine-structure constant, $c=137.035999$. The gas is at zero temperature, in a periodic box of volume $\Omega$ with a uniform neutralising background. Every positive-energy plane-wave state with momentum below $k_F$ is occupied for both spin directions, so that the density is $n=k_F^3/(3\pi^2)$ and the gas carries neither magnetisation nor current. The negative-energy states (the sea) are filled.

All momenta except $k_F$ are measured in units of $mc$: the physical momentum is $c\,\mathbf p$, the energy is $c^2\epsilon$ with $\epsilon=\sqrt{1+p^2}$, and occupied states have $p\le b$. The abbreviations are
\begin{equation}
b=\frac{k_F}{c},\qquad h=\sqrt{1+b^2},\qquad \theta=\ln(b+h),\qquad A=bh-\theta ,
\end{equation}
so that $b=\sinh\theta$ and $h=\cosh\theta$. For a pair of momenta $\mathbf p,\mathbf q$,
\begin{equation}
\epsilon'=\sqrt{1+q^2},\quad \mathbf k=\mathbf q-\mathbf p,\quad \omega=\epsilon'-\epsilon,\quad w=\epsilon\epsilon'-\mathbf p\cdot\mathbf q .
\end{equation}
The Dirac matrices are
\begin{equation}
\alpha_i=\begin{pmatrix}0&\sigma_i\\ \sigma_i&0\end{pmatrix},\qquad
\beta=\begin{pmatrix}1&0\\0&-1\end{pmatrix},
\end{equation}
with $\{\alpha_i,\alpha_j\}=2\delta_{ij}$, $\{\alpha_i,\beta\}=0$, $\beta^2=1$. A positive-energy state is $u_{\mathbf p s}\,e^{ic\mathbf p\cdot\mathbf r}/\sqrt\Omega$, where $H_{\mathbf p}u_{\mathbf ps}=\epsilon\,u_{\mathbf ps}$, $H_{\mathbf p}=\boldsymbol\alpha\cdot\mathbf p+\beta$ and $u^\dagger_{\mathbf ps}u_{\mathbf ps'}=\delta_{ss'}$.

The field is quantised in the Coulomb gauge. The interaction consists of the instantaneous repulsion $1/r_{12}$ and the coupling $\boldsymbol\alpha\cdot\mathbf A$ of each electron to the transverse field; the latter follows from $c\,\boldsymbol\alpha\cdot(\hat{\mathbf p}+\mathbf A/c)$ for charge $-1$. A photon of physical wave vector $c\mathbf k$ has energy $c^2k$, and
\begin{equation}
\mathbf A(\mathbf r)=\sum_{\mathbf k\lambda}\sqrt{\frac{2\pi}{\Omega k}}\;\mathbf e_{\mathbf k\lambda}\left(a_{\mathbf k\lambda}e^{ic\mathbf k\cdot\mathbf r}+a^\dagger_{\mathbf k\lambda}e^{-ic\mathbf k\cdot\mathbf r}\right),
\label{field}
\end{equation}
with two real unit vectors $\mathbf e_{\mathbf k\lambda}\perp\mathbf k$. The amplitude is fixed by the zero-point energy: each mode has $\langle E^2\rangle=\langle B^2\rangle=(ck)^2\,2\pi/(\Omega k)$, and $\Omega\langle E^2+B^2\rangle/8\pi=c^2k/2$, half the photon energy.

The exchange energy is defined as the term of first order in $e^2$ of the ground-state energy at fixed density, after the mass of the electron has been renormalised. All higher orders count as correlation.

\section*{(a) The spin sums}

\emph{Define $\rho=u^\dagger_{\mathbf qs'}u_{\mathbf ps}$ and $\mathbf j=u^\dagger_{\mathbf qs'}\boldsymbol\alpha\,u_{\mathbf ps}$. Evaluate $M^{00}=\sum_{ss'}|\rho|^2$ and $M^{ij}=\sum_{ss'}j_i\,j_j^*$. Find the relation between $\rho$ and $\mathbf k\cdot\mathbf j$, express $k^2-\omega^2$ through $w$, and determine its sign.}

\subsection*{Solution}

The anticommutation rules give $H_{\mathbf p}^2=p^2+1=\epsilon^2$. The matrix
\begin{equation}
\Pi_{\mathbf p}=\frac{\epsilon+\boldsymbol\alpha\cdot\mathbf p+\beta}{2\epsilon}
\end{equation}
therefore equals 1 on eigenvectors with eigenvalue $+\epsilon$ and 0 on those with $-\epsilon$, which means $\Pi_{\mathbf p}=\sum_su_{\mathbf ps}u^\dagger_{\mathbf ps}$. Since the $\alpha_i$ are Hermitian, $j_j^*=u^\dagger_{\mathbf ps}\alpha_ju_{\mathbf qs'}$, and the spin sums are traces:
\begin{equation}
M^{00}=\mathrm{Tr}\,[\Pi_{\mathbf q}\Pi_{\mathbf p}],\qquad
M^{ij}=\mathrm{Tr}\,[\Pi_{\mathbf q}\alpha_i\Pi_{\mathbf p}\alpha_j].
\end{equation}

Two classes of terms vanish. A product with an odd number of $\alpha$ matrices has only off-diagonal blocks, with or without factors $\beta$, so its trace is zero. A product of an even number of $\alpha$ matrices has two equal diagonal blocks, and a single factor $\beta$ gives them opposite signs, so this trace is zero as well. The remaining traces are $\mathrm{Tr}\,1=4$, $\mathrm{Tr}\,\alpha_i\alpha_j=4\delta_{ij}$ (half the trace of the anticommutator), $\mathrm{Tr}\,\beta\alpha_i\beta\alpha_j=-4\delta_{ij}$, and the trace of four $\alpha$ matrices. For the last one, $\alpha_a$ is moved to the right end:
\begin{equation}
\alpha_a\alpha_i\alpha_b\alpha_j=2\delta_{ai}\alpha_b\alpha_j-2\delta_{ab}\alpha_i\alpha_j+2\delta_{aj}\alpha_i\alpha_b-\alpha_i\alpha_b\alpha_j\alpha_a .
\end{equation}
The trace of the last product equals the trace of the left side by cyclicity, so
\begin{equation}
\mathrm{Tr}\,\alpha_a\alpha_i\alpha_b\alpha_j=4(\delta_{ai}\delta_{bj}-\delta_{ab}\delta_{ij}+\delta_{aj}\delta_{ib}).
\end{equation}
In $M^{00}$ the surviving terms are $4\epsilon\epsilon'$, $4\,\mathbf p\cdot\mathbf q$ and $4$. In $M^{ij}$ they are $4\epsilon\epsilon'\delta_{ij}$, the four-matrix trace contracted with $q_ap_b$, and $-4\delta_{ij}$. Division by $4\epsilon\epsilon'$ gives
\begin{align}
\epsilon\epsilon'M^{00}&=\epsilon\epsilon'+\mathbf p\cdot\mathbf q+1,\label{M00}\\
\epsilon\epsilon'M^{ij}&=p_iq_j+p_jq_i+\delta_{ij}\,(w-1).\label{Mij}
\end{align}
For $\mathbf q\to\mathbf p$, $M^{00}\to(\epsilon^2+p^2+1)/\epsilon^2=2$, as orthonormality of the two spin states requires.

The matrix $\boldsymbol\alpha\cdot\mathbf k$ equals $H_{\mathbf q}-H_{\mathbf p}$. Letting $H_{\mathbf q}$ act to the left and $H_{\mathbf p}$ to the right,
\begin{equation}
\mathbf k\cdot\mathbf j=\omega\rho,\qquad\text{hence}\qquad k_ik_jM^{ij}=\omega^2M^{00}.
\label{cont}
\end{equation}
This is the continuity equation for the transition density. It holds because both spinors are eigenstates of the same free Hamiltonian.

Finally, with $\epsilon^2-p^2=\epsilon'^2-q^2=1$,
\begin{equation}
k^2-\omega^2=(p^2+q^2-2\mathbf p\cdot\mathbf q)-(\epsilon^2+\epsilon'^2-2\epsilon\epsilon')=2(w-1).
\label{den}
\end{equation}
The gradient of $\epsilon(\mathbf p)$ is the velocity $\mathbf p/\epsilon$, of length below 1. Integrating it along the straight line from $\mathbf p$ to $\mathbf q$ gives $|\omega|<k$ for $\mathbf k\neq0$. Thus $k^2-\omega^2>0$ and $w>1$: a free electron cannot emit a real photon, and the denominators below have no pole.

\section*{(b) Longitudinal exchange}

\emph{Write the Coulomb exchange energy as $E_L=-\frac12\frac{4\pi}{\Omega c^2}\sum_{\mathbf p\mathbf q}K_L$, with the sum over occupied momenta. State which terms are discarded and why, find $K_L$, and compare it with its nonrelativistic form.}

\subsection*{Solution}

The expectation value of $\sum_{i<j}1/r_{ij}$ in a Slater determinant is half the sum over occupied pairs of direct minus exchange integrals. With $1/r=\Omega^{-1}\sum_{\mathbf k}4\pi\,e^{ic\mathbf k\cdot\mathbf r}/(ck)^2$, the direct integrals involve the uniform densities $\psi_i^\dagger\psi_i$ and pick out $\mathbf k=0$; they cancel against the neutralising background. The exchange integral of states $i$ and $j$ involves the overlap density $\psi_j^\dagger\psi_i=u_j^\dagger u_i\,e^{ic(\mathbf p_i-\mathbf p_j)\cdot\mathbf r}/\Omega$. The two spatial integrations select the Fourier component $\mathbf k=\pm(\mathbf p_j-\mathbf p_i)$ and leave $4\pi|u_j^\dagger u_i|^2/(\Omega c^2k^2)$.

The occupied set contains the Fermi sphere and the sea. Let $n_i=0,1$ be the occupation of positive-energy state $i$. Sea--sea pairs give a constant, the energy of the vacuum, which is subtracted. Pairs with one member in the sea give terms linear in the $n_i$. A term linear in $n_i$ is present with the same value when electron $i$ is alone in the vacuum, so it is part of the energy of one free electron; it is dealt with in part (c), together with the analogous photon terms. What depends on the presence of the other electrons is the term bilinear in the occupations,
\begin{equation}
E_L=-\frac12\,\frac{4\pi}{\Omega c^2}\sum_{\mathbf p\ne\mathbf q}\frac{M^{00}}{k^2},\qquad K_L=\frac{M^{00}}{k^2}.
\end{equation}
From $k^2=p^2+q^2-2\mathbf p\cdot\mathbf q$ one has $\mathbf p\cdot\mathbf q=\frac12(\epsilon^2+\epsilon'^2-2-k^2)$. Inserting this in (\ref{M00}),
\begin{equation}
\epsilon\epsilon'M^{00}=\epsilon\epsilon'+\tfrac12(\epsilon^2+\epsilon'^2)-\tfrac12k^2=\tfrac12(\epsilon+\epsilon')^2-\tfrac12k^2 ,
\end{equation}
and therefore
\begin{equation}
K_L=\frac{1}{\epsilon\epsilon'}\left[\frac{(\epsilon+\epsilon')^2}{2k^2}-\frac12\right].
\label{KL}
\end{equation}
With $(\epsilon+\epsilon')^2=4\epsilon\epsilon'+\omega^2$ this can also be written
\begin{equation}
K_L=\frac{2}{k^2}-\frac{k^2-\omega^2}{2k^2\epsilon\epsilon'} .
\label{KL2}
\end{equation}
The first term is the nonrelativistic kernel, in which the factor 2 counts the two parallel-spin combinations. The second term is negative by (\ref{den}). Spinors of different momenta overlap less than two-component spin functions do, because part of the completeness sum goes into negative-energy states: $M^{00}=2-\mathrm{Tr}[\Pi_{\mathbf q}(1-\Pi_{\mathbf p})]$. Since also $M^{00}>0$, the longitudinal exchange energy is negative and smaller in magnitude than the nonrelativistic one at every density.

\section*{(c) Transverse exchange}

\emph{Treat $\boldsymbol\alpha\cdot\mathbf A$ in second-order perturbation theory. Sort the result by powers of the occupations, identify the exchange term, write it as $E_T=-\frac12\frac{4\pi}{\Omega c^2}\sum_{\mathbf p\mathbf q}K_T$, and find $K_T$ and its sign.}

\subsection*{Solution}

The coupling is of first order in the charge and changes the photon number by one. Its expectation value in the photon vacuum is zero, and its second-order contribution is of order $e^2$, the same order as $E_L$. An intermediate state has one electron moved from an occupied state $i$ to an empty state $f$ and one photon that takes up the momentum difference. Let $\varepsilon_i,\varepsilon_f$ be the signed one-electron energies in units of $c^2$ and $k=|\mathbf p_f-\mathbf p_i|$. From (\ref{field}) the matrix element is $\sqrt{2\pi/(\Omega k)}\;u_f^\dagger\boldsymbol\alpha\cdot\mathbf e_\lambda u_i$ and the excitation energy is $c^2(\varepsilon_f-\varepsilon_i+k)$, so that
\begin{equation}
E^{(2)}=-\sum_{i\ \mathrm{occ}}\ \sum_{f\ \mathrm{empty}}W_{if},\qquad
W_{if}=\frac{2\pi}{\Omega c^2k}\,\frac{T_{if}}{\varepsilon_f-\varepsilon_i+k},\qquad
T_{if}=\sum_\lambda|u_f^\dagger\boldsymbol\alpha\cdot\mathbf e_\lambda u_i|^2 .
\end{equation}
Intermediate states with unchanged electrons would need a photon with $\mathbf k=0$ coupled to the total current, which vanishes. The final state $f$ always has positive energy, because the sea is full, while $i$ has positive energy or lies in the sea:
\begin{equation}
E^{(2)}=-\sum_{i>0}\sum_{f>0}n_i(1-n_f)W_{if}-\sum_{i\in\mathrm{sea}}\sum_{f>0}(1-n_f)W_{if}.
\end{equation}
All denominators are positive, by $|\omega|<k$ in the first sum and by the gap in the second, so the product $n_i(1-n_f)$ may be multiplied out term by term. Three kinds of terms appear.

The constant $-\sum_{i\in\rm sea}\sum_fW_{if}$ is vacuum energy. The linear terms are $-n_i\sum_fW_{if}$, emission and reabsorption by one electron, and $+n_f\sum_{i\in\rm sea}W_{if}$, the vacuum fluctuations into a pair and a photon that the electron in $f$ blocks. Together with the linear Coulomb term of part (b) they form the complete order-$e^2$ energy shift of a single electron in empty space. This shift is ultraviolet divergent. With a Lorentz-invariant regularisation, which is assumed here, the energy of a single free particle still satisfies $E^2=c^2P^2+m^2c^4$ for physical momentum $P$, so the shift can only be a change of $m$. Using the observed mass in $H_{\mathbf p}$ accounts for all linear terms.

The bilinear term is
\begin{equation}
E_T=+\sum_{i,f>0}n_in_fW_{if}.
\end{equation}
It is the part of the self-energy that the Pauli principle removes: emission processes that would lower the energy are missing when the final state is occupied, which is why the sign is positive. The sum runs over both orderings of each pair. $T_{if}$ is symmetric because $\boldsymbol\alpha\cdot\mathbf e_\lambda$ is Hermitian and the polarisation plane is the same for $\mathbf k$ and $-\mathbf k$, while $\omega$ changes sign. The denominator may thus be replaced by its average,
\begin{equation}
\frac12\left[\frac1{k+\omega}+\frac1{k-\omega}\right]=\frac{k}{k^2-\omega^2}.
\end{equation}
The factor $k$ cancels the $1/k$ of the field amplitude. The polarisation sum is the projector on the plane normal to $\mathbf k$, $\sum_\lambda e_ie_j=\delta_{ij}-k_ik_j/k^2$. Summing over spins,
\begin{equation}
E_T=+\frac12\,\frac{4\pi}{\Omega c^2}\sum_{\mathbf p\neq\mathbf q}\frac{M_T}{k^2-\omega^2},\qquad
M_T=\Big(\delta_{ij}-\frac{k_ik_j}{k^2}\Big)M^{ij},\qquad K_T=-\frac{M_T}{k^2-\omega^2}.
\label{ET}
\end{equation}
The $\omega^2$ in the denominator is retardation: the exchanged photon carries the energy difference of the two electrons. The program printed after this text tests this sorting on a finite model. It evaluates $E^{(2)}$ explicitly with diagonalised spinors and a filled sea, subtracts the vacuum and one-electron values, and compares the remainder with (\ref{ET}).

To project (\ref{Mij}), note that $\mathbf q=\mathbf p+\mathbf k$ implies that $\mathbf p$ and $\mathbf q$ have the same component $\mathbf p_\perp$ normal to $\mathbf k$, with $p_\perp^2=|\mathbf p\times\mathbf k|^2/k^2=|\mathbf p\times\mathbf q|^2/k^2$. The projector has trace 2. Hence
\begin{equation}
\epsilon\epsilon'M_T=2p_\perp^2+2(w-1),
\label{MT}
\end{equation}
and division by $2(w-1)$ gives
\begin{equation}
K_T=-\frac1{\epsilon\epsilon'}\left[1+\frac{|\mathbf p\times\mathbf q|^2}{k^2(w-1)}\right].
\label{KT}
\end{equation}
$K_T$ is negative for every pair, so $E_T>0$. The physical reason is that parallel currents attract while like charges repel: the effective interaction in (\ref{ET}) is $-4\pi\,\mathbf j_\perp\cdot\mathbf j_\perp^*/(k^2-\omega^2)$ against $+4\pi|\rho|^2/k^2$, and the exchange term of an attractive interaction raises the energy.

The spin sums and the Coulomb-gauge exchange kernels $K_L$ and $K_T$ are now known, with $E_L<0$ and $E_T>0$. It remains to combine the kernels, integrate them over the Fermi sphere to obtain $\Phi$, $\Phi_L$ and $\Phi_T$, and apply the result to bromine.
